# Majority-carrier tails and the 2kT/q correction in abrupt p-n junctions

## 1. The peak field

For an abrupt junction with uniform acceptor density $N_a$ on the left and donor density $N_d$ on the right, define the reduced doping

$$N=\frac{N_aN_d}{N_a+N_d},\qquad \frac1N=\frac1{N_a}+\frac1{N_d}.$$

If few carriers are present at the metallurgical plane, the peak field $E_m$ and the capacitance per area $C$ obey

$$E_m^2=\frac{2qN}{\varepsilon}\left(V_{bi}-V-\frac{2kT}{q}\right),\qquad
\frac1{C^2}=\frac{2}{q\varepsilon N}\left(V_{bi}-V-\frac{2kT}{q}\right).$$

Here $V_{bi}$ is the built-in voltage, $V$ is the applied bias (positive in the forward direction), $q$ is the elementary charge, and $\varepsilon$ is the permittivity. A straight line through $1/C^2$ meets the voltage axis at $V_{bi}-2kT/q$. One $kT/q$ comes from the electron tail on the n side and one from the hole tail on the p side.

The condition on carriers at the plane is essential. A junction with very unequal dopings can violate it, and the field formula then fails badly even at zero bias.

### Model and conventions

The metallurgical plane is $x=0$, with the p side at $x<0$. The dopants are fully ionized, the carriers are nondegenerate, and $\varepsilon$ is the same on both sides. Both neutral regions are much longer than their Debye lengths, and the intrinsic density $n_i$ is far below both dopings. The treatment is a mean-field one: each carrier responds to the average electrostatic potential.

Let $\phi$ be that potential and $\psi=q\phi/kT$ its dimensionless form. Set $\psi=0$ in the p bulk and $\psi=v$ in the n bulk, where

$$v=\frac{q(V_{bi}-V)}{kT}.$$

At zero bias the Fermi level is constant. Under reverse bias, each majority quasi-Fermi level is taken as flat from its own neutral region through the part of the space charge where that carrier matters. Since $n=N_d$ where $\psi=v$, and $p=N_a$ where $\psi=0$, the Boltzmann relations are

$$n=N_de^{\psi-v},\qquad p=N_ae^{-\psi}.$$

Their product is $np=N_aN_de^{-v}$. At zero bias it must equal $n_i^2$, so $e^{v}=N_aN_d/n_i^2$ and

$$V_{bi}=\frac{kT}{q}\ln\frac{N_aN_d}{n_i^2}.$$

The built-in voltage is thus the full potential difference between the two bulks. The correction derived below does not alter it. It alters the part of that difference which appears in the square of the field.

### The first integral on the n side

Poisson's equation for $x>0$ is $\phi''=-(q/\varepsilon)(N_d-n+p)$. Multiplying by $q/kT$ gives

$$\psi''=\kappa(n-p-N_d),\qquad \kappa=\frac{q^2}{\varepsilon kT}.$$

First neglect the holes. Let $u=v-\psi$ be the potential drop from the n bulk, so that $u=0$ far to the right and $n=N_de^{-u}$. Because $u''=-\psi''$,

$$u''=\kappa N_d(1-e^{-u})=\frac{1-e^{-u}}{L_n^2},\qquad
L_n=\sqrt{\frac{\varepsilon kT}{q^2N_d}}.$$

The length $L_n$ is the Debye length of the n side. Multiply both sides by $u'$. The left side becomes the derivative of $(u')^2/2$, and the right side becomes the derivative of $(u+e^{-u})/L_n^2$. Therefore

$$\frac{(u')^2}{2}=\frac{u+e^{-u}}{L_n^2}+\text{constant}.$$

In the bulk $u=u'=0$, so the constant is $-1/L_n^2$. The result is

$$\frac{(u')^2}{2}=\frac{u-1+e^{-u}}{L_n^2}.$$

For small $u$ the right side is $u^2/(2L_n^2)$, which gives $u'=-u/L_n$ and an exponential approach to neutrality. For large $u$ it is $(u-1)/L_n^2$. The $-1$ is set in the bulk, and it survives at the plane although the electrons there have vanished.

To convert to a field, let $E$ denote the magnitude $|\phi'|=(kT/q)|u'|$. The field itself points towards negative $x$. Since $(kT/q)^2\kappa=kT/\varepsilon$,

$$\frac{\varepsilon E^2}{2kT}=\frac{(u')^2}{2\kappa}=N_d(u-1+e^{-u}).$$

### Joining the two sides

Let $u_n$ be the drop from the n bulk to $x=0$, and $u_p$ the drop from $x=0$ to the p bulk. They satisfy

$$u_n+u_p=v.$$

On the p side, with electrons neglected, Poisson's equation is $\psi''=\kappa N_a(1-e^{-\psi})$. It has the same form with $\psi$ in place of $u$ and $N_a$ in place of $N_d$, and the same boundary values in the bulk. Its first integral at the plane is therefore $N_a(u_p-1+e^{-u_p})$.

There is no sheet charge at $x=0$ and $\varepsilon$ is uniform, so the field is continuous. When both exponentials are negligible,

$$\frac{\varepsilon E_m^2}{2kT}=N_d(u_n-1)=N_a(u_p-1).$$

Call the common value $F$. Then $u_n=1+F/N_d$ and $u_p=1+F/N_a$. Adding these gives

$$v=2+F\left(\frac1{N_d}+\frac1{N_a}\right)=2+\frac FN,
\qquad F=N(v-2).$$

Consequently

$$E_m^2=\frac{2kTN}{\varepsilon}(v-2)
=\frac{2qN}{\varepsilon}\left(V_{bi}-V-\frac{2kT}{q}\right).$$

Each side contributes $kT/q$ whatever its doping, because the tail term and the doping term in its first integral are both proportional to that doping.

### Why the tails remove this voltage

The role of the tails is visible if the first integral is written as an integral of charge over potential. On the n side,

$$\frac{\varepsilon E_m^2}{2}=q\int(N_d-n)\,d\phi
=qN_d\phi_n-q\int n\,d\phi,$$

where $\phi_n=kTu_n/q$ and the integral runs from the plane to the bulk. The Boltzmann relation gives

$$\frac1{N_d}\int n\,d\phi=\frac{kT}{q}\int_0^{u_n}e^{-u}\,du
=\frac{kT}{q}(1-e^{-u_n}).$$

If the electron density were zero up to a sharp edge and equal to $N_d$ beyond it, with no potential drop beyond the edge, this integral would vanish. The first integral would be $N_du_n$, its p-side counterpart would be $N_au_p$, and the sum would give $F=Nv$. That is the depletion formula with the full $V_{bi}-V$. The difference between the two formulas is therefore the potential integral of the majority tails.

There is also a mechanical reading. Rearranging the n-side result gives

$$\frac{\varepsilon E_m^2}{2}+kTN_d=qN_d\phi_n.$$

The right side is the electric force per area on the donors. The force on the electrons is opposite and has magnitude $q\int n\,d\phi=kTN_d$, which balances the pressure of the bulk electron gas. The net force on the charge at $x>0$ is the electrostatic stress $\varepsilon E_m^2/2$.

### Keeping both carriers at the plane

The size of the neglected terms follows from the same integration with both carriers retained. The Boltzmann relations imply $n'=n\psi'$ and $p'=-p\psi'$. Multiplying the n-side equation by $\psi'$ gives

$$\psi'\psi''=\kappa(n'+p'-N_d\psi').$$

Integrate from the bulk, where $\psi=v$, $\psi'=0$ and $n=N_d$. The bulk hole density is negligible under the stated assumptions, so

$$\frac{(\psi')^2}{2\kappa}=n+p-N_d+N_d(v-\psi).$$

On the p side, $\psi''=\kappa(N_a+n-p)$, and integration from $\psi=0$, $p=N_a$ gives

$$\frac{(\psi')^2}{2\kappa}=n+p-N_a+N_a\psi.$$

Let $n_j$ and $p_j$ be the densities at $x=0$. Both expressions must equal $F=\varepsilon E_m^2/(2kT)$ there:

$$F-n_j-p_j=N_d(u_n-1)=N_a(u_p-1).$$

These are the earlier matching equations with $F$ replaced by $F-n_j-p_j$. Adding the drops as before gives

$$F=N(v-2)+n_j+p_j,$$

$$u_n=1+\frac{N_a(v-2)}{N_a+N_d},\qquad
u_p=1+\frac{N_d(v-2)}{N_a+N_d}.$$

The plane densities follow as $n_j=N_de^{-u_n}$ and $p_j=N_ae^{-u_p}$. No iteration is needed. This closed form neglects only minority densities in the two bulks, within the model.

Define the spill ratio

$$y=\frac{n_j+p_j}{N(v-2)}.$$

The full peak field is the simple result multiplied by $\sqrt{1+y}$, so the simple law requires $y\ll1$. Large $v$ alone does not ensure this. Suppose $N_a\gg N_d$ and write $r=N_a/N_d$. Then $n_j$ is negligible, $N_a/N=1+r$, and

$$y\simeq\frac{1+r}{v-2}\exp\left(-1-\frac{v-2}{1+r}\right).$$

For fixed $v$ and very large $r$, the drop $u_p$ approaches 1 and $y$ grows in proportion to $r$. The heavily doped side then has too small a barrier to keep its holes away from the plane. In that limit $F$ tends to $N_a/e$, where $e$ is the base of natural logarithms, and the field at $x=0$ hardly depends on bias. It is set by holes that have crossed into the n side.

### Numerical values of the field

Junction A has $N_a=4\times10^{22}\ \mathrm{m^{-3}}$ and $N_d=10^{22}\ \mathrm{m^{-3}}$, hence $N=8\times10^{21}\ \mathrm{m^{-3}}$. The other model parameters are $T=300$ K, relative permittivity 12 and $n_i=10^{16}\ \mathrm{m^{-3}}$. They give $kT/q=25.852$ mV, $V_{bi}=0.7502$ V and $v=29.017$ at zero bias.

The n-side Debye length is 41.41 nm. Since $\kappa N=(N/N_d)/L_n^2=0.8/L_n^2$, the simple law gives

$$E_m=\frac{kT}{qL_n}\sqrt{2(0.8)(27.017)}
=\frac{0.025852}{41.41\times10^{-9}}\times6.575\ \mathrm{V/m},$$

which is 4.105 MV/m, or 41.05 kV/cm. The two-carrier numerical solution gives 4.106 MV/m. The formula with the full $V_{bi}$ gives 4.254 MV/m, which is 3.6% above the numerical value.

The closed-form drops are $u_n=22.614$ and $u_p=6.403$, in agreement with the numerical solution. Holes dominate at the plane, with $p_j=6.62\times10^{19}\ \mathrm{m^{-3}}$, but $y$ is only $3.1\times10^{-4}$.

The voltage missing from the numerical $E_m^2$ is $1.992\,kT/q$. The closed form accounts for the small difference from 2: it predicts $v-F/N=2-(n_j+p_j)/N=2-0.0083$. The separate tail integrals are 1.000 and 0.998 in units of $kT/q$. Their sum is slightly larger than 1.992 because the holes on the n side add $p_j/N_d=0.0066$ to $F/N$.

Junction B keeps $N_d$ but raises $N_a$ to $10^{24}\ \mathrm{m^{-3}}$. At zero bias $u_p=1.299$, $p_j=2.73\times10^{23}\ \mathrm{m^{-3}}$ and $y=0.911$. The simple law gives 4.83 MV/m, while the numerical field is 6.68 MV/m. Their ratio, 1.382, agrees with $\sqrt{1+0.911}$. For such a junction an implementation should use the closed form with $n_j+p_j$.

## 2. The capacitance and its intercept

The junction has acceptors $N_a$ at $x<0$, donors $N_d$ at $x>0$, and reduced doping $N=N_aN_d/(N_a+N_d)$. The total potential drop in units of $kT/q$ is $v=q(V_{bi}-V)/kT$, and $\kappa=q^2/(\varepsilon kT)$. The drops on the two sides are $u_n$ and $u_p$, and the carrier densities at $x=0$ are $n_j$ and $p_j$. Part 1 gave

$$\frac{\varepsilon E_m^2}{2kT}=N(v-2)+n_j+p_j,\qquad
y=\frac{n_j+p_j}{N(v-2)}.$$

The simple field law is the case $y\ll1$. On the n side, $u=v-\psi$ is the drop from the bulk and $n=N_de^{-u}$.

### The charge that a terminal measures

The capacitance considered here is the low-frequency response of the majority carriers to a small change of bias. Minority carriers stored by diffusion in the neutral regions are excluded, which restricts the treatment to zero and reverse bias.

Let $D$ be the number of electrons per area withdrawn through the n contact, relative to a neutral n side that ends at $x=0$:

$$D=\int_{x>0}(N_d-n)\,dx-\int_{x<0}n\,dx.$$

The terminal charge is $Q=qD$. Increasing the reverse bias withdraws more electrons, so the positive capacitance per area is

$$C=-\frac{dQ}{dV}.$$

Gauss's law applied to the region $x>0$ gives a slightly different charge, because that region also contains any holes that have crossed the plane:

$$\varepsilon E_m=q\int_{x>0}(N_d-n+p)\,dx.$$

Subtracting the two expressions yields

$$Q=\varepsilon E_m-q\int_{x>0}p\,dx-q\int_{x<0}n\,dx.$$

Thus $Q=\varepsilon E_m$ holds when carrier spill across the plane is negligible. In junction A at zero bias the numerical ratio $Q/(\varepsilon E_m)$ is 0.9998.

### From the field to the intercept

With negligible spill, square $Q=\varepsilon E_m$ and insert the field law:

$$Q^2=2q\varepsilon N\left(V_{bi}-V-\frac{2kT}{q}\right).$$

Differentiate with respect to $V$. The built-in voltage and $2kT/q$ are constants at fixed temperature, so

$$2Q\frac{dQ}{dV}=-2q\varepsilon N,\qquad
C=-\frac{dQ}{dV}=\frac{q\varepsilon N}{Q}.$$

Taking the inverse square and substituting for $Q^2$ gives

$$\frac1{C^2}=\frac{Q^2}{(q\varepsilon N)^2}
=\frac{2}{q\varepsilon N}\left(V_{bi}-V-\frac{2kT}{q}\right).$$

The slope with respect to $V$ is $-2/(q\varepsilon N)$. It contains no thermal correction, so the reduced doping follows from the slope alone. The extrapolated line reaches zero at

$$V_0=V_{bi}-\frac{2kT}{q}.$$

This zero is an extrapolation. The actual capacitance does not diverge there on the strength of this formula, because at $v=2$ the drops would be $u_n=u_p=1$ and the discarded exponentials would no longer be small. Minority carriers and forward current also matter in that range.

### The equivalent width

Writing $C=\varepsilon/W$ defines a width

$$W=\frac{\varepsilon}{C}=\frac{Q}{qN}=\frac{\varepsilon E_m}{qN}
=\sqrt{\frac{2\varepsilon}{qN}\left(V_{bi}-V-\frac{2kT}{q}\right)}.$$

A triangular field profile of height $E_m$ and base $W$ has area

$$\frac{E_mW}{2}=\frac{\varepsilon E_m^2}{2qN}
=V_{bi}-V-\frac{2kT}{q}.$$

The true field profile has area $V_{bi}-V$, since its integral is the whole potential drop. The two areas differ by $2kT/q$ because the majority tails reduce the net charge near the corners of the triangle. The true field falls more slowly there, so it lies above the triangle before each corner and continues beyond it.

This also explains why the correction is a constant shift. With holes neglected, the n-side first integral gives $u'$ as a function of $u$ alone, with no explicit dependence on bias. Two solutions at different biases are therefore the same curve $u(x)$ displaced along $x$. More reverse bias moves the tail outward without changing its shape, and the extra voltage held by the tail stays at $kT/q$. The p side behaves in the same way. The statement holds to the accuracy with which the exponentials at the plane can be dropped.

### Capacitance of junction A

For $N_a=4\times10^{22}\ \mathrm{m^{-3}}$ and $N_d=10^{22}\ \mathrm{m^{-3}}$, the zero-bias width can be found from the Debye length $L_n=41.41$ nm. Since $W^2=2(v-2)/(\kappa N)$ and $\kappa N=0.8/L_n^2$,

$$W=L_n\sqrt{\frac{2(27.017)}{0.8}}
=41.41\ \mathrm{nm}\times8.218=340.3\ \mathrm{nm}.$$

The corresponding capacitance is $312.2\ \mathrm{\mu F/m^2}$, or $31.22\ \mathrm{nF/cm^2}$. The capacitance computed from the change in total electron charge is $312.3\ \mathrm{\mu F/m^2}$. The formula with the full $V_{bi}$ gives $301.3\ \mathrm{\mu F/m^2}$, which is 3.5% below the numerical value. The signs of the two errors are opposite, as they should be: using too large a voltage raises the field and lowers the capacitance.

The numerical capacitance is $200.228\ \mathrm{\mu F/m^2}$ at $-1$ V and $109.313\ \mathrm{\mu F/m^2}$ at $-5$ V. Their inverse squares are $2.4943\times10^7$ and $8.3687\times10^7$ in units of $\mathrm{m^4/F^2}$. The line through these two points rises by

$$\frac{(8.3687-2.4943)\times10^7}{4}
=1.4686\times10^7\ \mathrm{m^4\,F^{-2}\,V^{-1}}$$

for each volt of reverse bias. Its zero is at

$$V_0=-1\ \mathrm V+\frac{2.4943}{1.4686}\ \mathrm V=0.698\ \mathrm V.$$

A fit to all five biases from $-1$ to $-5$ V gives 0.69845 V. This lies $2.000\,kT/q$ below $V_{bi}$. The fitted slope returns $N=8.000\times10^{21}\ \mathrm{m^{-3}}$, the input value to the digits shown.

Reading this intercept directly as $V_{bi}$ would make the built-in voltage 51.7 mV too small. The voltage error is modest, but its effect on densities is not. Since $N_aN_d=n_i^2\exp(qV_{bi}/kT)$, the inferred doping product would be too small by a factor $e^2\simeq7.4$ if $n_i$ were known.

### Spill-over and the terminal charge

When $N_a\gg N_d$, holes can cross into the n side. The peak field then rises strongly, but the terminal charge changes much less. The reason can be worked out at leading order by counting withdrawn electrons directly.

Neglect electrons at $x<0$ and set

$$G(u)=N_d(u-1+e^{-u}).$$

The two-carrier first integral on the n side is $(u')^2=2\kappa(G+p)$. Since $dG=N_d(1-e^{-u})\,du$ and $dx=du/|u'|$ in magnitude,

$$D=\int N_d(1-e^{-u})\,dx
=\int_0^{G_j}\frac{dG}{\sqrt{2\kappa(G+p)}}.$$

The upper limit is $G_j\simeq N_d(u_n-1)=N(v-2)$. Without holes the integral is

$$D_0=\int_0^{G_j}\frac{dG}{\sqrt{2\kappa G}}
=\sqrt{\frac{2G_j}{\kappa}},$$

which reproduces the simple $Q^2$. Holes increase the field near the plane, so a given potential drop occupies less distance and fewer electrons are withdrawn.

The holes are confined to a potential range of a few $kT/q$ next to the plane. Put $t=u_n-u$, so that $p=p_je^{-t}$. If $u_n\gg1$, $G$ may be replaced by $G_j$ over this range, with $dG=N_d\,dt$ in magnitude. With $y=p_j/G_j$, the reduction is

$$D_0-D\simeq\frac{N_d}{\sqrt{2\kappa G_j}}\,I(y),\qquad
I(y)=\int_0^\infty\left(1-\frac1{\sqrt{1+ye^{-t}}}\right)dt.$$

To evaluate $I$, first use $s=ye^{-t}$, for which $dt=-ds/s$. Then put $w=\sqrt{1+s}$, so that $s=w^2-1$ and $ds=2w\,dw$:

$$I=\int_0^y\left(1-\frac1{\sqrt{1+s}}\right)\frac{ds}{s}
=\int_1^{\sqrt{1+y}}\frac{2\,dw}{w+1}
=2\ln\frac{1+\sqrt{1+y}}2.$$

To first order in the reduction, $D^2\simeq D_0^2-2D_0(D_0-D)$. Substitution gives

$$D^2\simeq\frac{2G_j}{\kappa}-\frac{2N_dI}{\kappa}
=\frac{2N}{\kappa}\left[v-2-aI\right],\qquad
a=\frac{N_d}{N}=1+\frac{N_d}{N_a}.$$

For junction B at zero bias, $y=0.911$ gives $I=0.35$. The term subtracted from $v-2=30.24$ is therefore small, although the same $y$ nearly doubles $E_m^2$. The additional field at the plane comes from the charge of the spilled holes a short distance away, and those holes are not electrons withdrawn through the n contact. It would be wrong here to obtain the terminal capacitance by differentiating $\varepsilon E_m$.

### The shifted intercept of junction B

The fitted intercept of junction B is 0.7649 V, whereas $V_{bi}=0.8334$ V. The separation is $2.65\,kT/q$, larger than 2. The leading-order charge formula explains the direction of this shift.

Let $\sigma=v-2$ and $b=N_d/(N_a+N_d)$. The charge is $Q^2=2N\varepsilon kT(\sigma-aI)$. Since $-d/dV=(q/kT)\,d/dv$, differentiation gives

$$C=\frac{q\varepsilon N}{Q}\left(1-a\frac{dI}{dv}\right),$$

$$\frac1{C^2}=\frac{2kT}{q^2\varepsilon N}\,
\frac{\sigma-aI}{(1-a\,dI/dv)^2}.$$

The ratio $y$ is proportional to $e^{-b\sigma}/\sigma$, so $dy/dv=-y(b+1/\sigma)$. For small $y$, $I\simeq y/2$ and $dI/dv\simeq-(y/2)(b+1/\sigma)$. Expanding to first order in $y$,

$$\frac{\sigma-aI}{(1-a\,dI/dv)^2}\simeq\sigma-g,\qquad
g=ay\left(\frac32+b\sigma\right).$$

The shortfall $g$ is positive. It is proportional to $e^{-b\sigma}(b+3/(2\sigma))$, so it decreases as reverse bias grows. The points at small reverse bias are pulled down most. A straight-line fit is then steeper than the simple law and, when extended back to $\sigma=0$, lies below it. Its zero occurs at positive $\sigma$, which means that $V_{bi}-V_0$ exceeds $2kT/q$.

For junction B, the closed-form densities give $y\simeq0.27$ at $-1$ V and $y\simeq0.02$ at $-5$ V. The expansion is therefore rough at the first bias and good at the last. The plot is slightly curved, and the value $2.65\,kT/q$ belongs to this fitting range. It is not a new universal offset. Adding $2kT/q$ to the fitted intercept would still leave the inferred $V_{bi}$ about 17 mV too low.

### Use in an implementation

The following rules assume an abrupt junction with uniform, fully ionized dopings and nondegenerate carriers on both sides. A very heavily doped side can be degenerate, and the Boltzmann relations used here then fail. Within these limits, first compute $v$, $u_n$, $u_p$ and $y$ at the least reverse bias to be used. If $y\ll1$, the simple laws apply, and an experimental or simulated line gives

$$N=\frac{2}{q\varepsilon\,|d(C^{-2})/dV|},\qquad
V_{bi}=V_0+\frac{2kT}{q}.$$

The second relation depends on the doping step being narrow. Suppose the step is smeared symmetrically about $x=0$ with root-mean-square width $s$, and both depletion edges lie outside the graded region. The depleted charge is then unchanged, but its dipole moment per area falls by $q(N_a+N_d)s^2/2$. The slope stays the same and the intercept rises by $\kappa(N_a+N_d)s^2/2$ in units of $kT/q$. The width $s$ must therefore be small compared with $\sqrt{\varepsilon kT/q^2(N_a+N_d)}$, which for unequal dopings is close to the Debye length of the heavily doped side. With the dopings of junction A, $s=L_n$ raises the intercept by $2.5\,kT/q$, more than the whole tail correction. A straight line alone therefore does not show that the offset is $2kT/q$.

The intercept needs a smaller $y$ than the field does, because extrapolation magnifies the shortfall $g$. A tangent to $\sigma-g$ drawn at $\sigma$ has its zero displaced, to first order, by $g-\sigma\,dg/d\sigma$. With $\sigma\,dy/d\sigma=-y(1+b\sigma)$ this equals $ay\left(3+\tfrac52b\sigma+b^2\sigma^2\right)$ in units of $kT/q$, and it is this quantity that must be small. The expression is for $N_a>N_d$; if the donors are the heavier doping, exchange $N_a$ and $N_d$ in $a$ and $b$. For junction B at $-5$ V, where $b\sigma\simeq2.2$ and $y\simeq0.018$, it is still about 0.24.

If $y$ is not small, use the closed form for $E_m$ and calculate the terminal charge separately. Moving the fit to larger reverse bias reduces the spill, but with strong asymmetry the decrease is slow because the drop on the heavily doped side gains only the fraction $b$ of each added unit of $v$.

A finite-difference solver needs care at the doping step. The curvature of $\psi$ jumps there, so a central difference for the peak slope has an error proportional to the grid spacing $h$. With a node at $x=0$, Taylor expansion into the n side gives

$$\psi'(0)=\frac{\psi(h)-\psi(0)}h
+\frac{h\kappa}{2}(N_d+p_j-n_j)+O(h^2).$$

The second term is the charge in the half-cell beside the plane. The node itself receives half of each doping density. For the capacitance, integrate the donor density minus the electron density over the whole device, and difference that result between two nearby biases. This retains the distinction between terminal charge and $\varepsilon E_m$.

The numerical check solves for both carriers throughout the device. It tests the field, the tail integrals and the intercept for junction A, and the closed-form field for junction B. The leading-order function $I(y)$ is derived here but is not itself tested by the program.

## Computed values

```
Temperature: 300 K; relative permittivity: 12
Intrinsic density: 1.0e+16 m^-3
Junction A: Na = 4.0e+22, Nd = 1.0e+22, N = 8.00e+21 m^-3
kT/q: 25.852 mV; 2kT/q: 51.704 mV
Vbi: 0.75016 V; Vbi - 2kT/q: 0.69845 V
v = q Vbi/kT: 29.0173
Debye length, n side: 41.41 nm
Debye length, p side: 20.70 nm
Closed-form drops u_n, u_p: 22.6139, 6.4035
Numerical drops u_n, u_p: 22.6139, 6.4035
Carriers at x=0, n_j, p_j: 1.510e+12, 6.623e+19 m^-3
(n_j+p_j)/(N(v-2)): 3.064e-04
Peak field, numerical: 4.1057 MV/m = 41.057 kV/cm
Peak field, with 2kT/q: 4.1050 MV/m
Peak field, with n_j+p_j too: 4.1057 MV/m
Peak field, plain Vbi: 4.2543 MV/m
Plain-Vbi field error: 3.62 %
Missing voltage from numerical field: 1.9917 kT/q
Tail integrals n, p: 1.0000, 0.9984 kT/q
Contact charge / (eps E_m): 0.99984
C at 0 V, numerical: 312.254 uF/m^2 = 31.225 nF/cm^2
C at 0 V, with 2kT/q: 312.235 uF/m^2
C at 0 V, plain Vbi: 301.283 uF/m^2
Plain-Vbi capacitance error: -3.51 %
W = eps/C at 0 V, with 2kT/q: 340.29 nm
C numerical at -1 V: 200.228 uF/m^2
C numerical at -2 V: 158.852 uF/m^2
C numerical at -3 V: 135.688 uF/m^2
C numerical at -4 V: 120.385 uF/m^2
C numerical at -5 V: 109.313 uF/m^2
Fitted intercept: 0.69845 V
Vbi minus fitted intercept: 2.0002 kT/q
N from fitted slope: 8.0000e+21 m^-3
Junction B: Na = 1.0e+24, Nd = 1.0e+22 m^-3
B: Vbi: 0.83337 V; u_n, u_p: 30.9368, 1.2994
B: p_j: 2.727e+23 m^-3; (n_j+p_j)/(N(v-2)): 0.9109
B: peak field, numerical: 6.679 MV/m
B: peak field, with n_j+p_j: 6.678 MV/m
B: peak field, simple 2kT/q law: 4.831 MV/m
B: numerical field / simple law: 1.3824
B: fitted intercept, -1 to -5 V: 0.76493 V
B: Vbi minus fitted intercept: 2.648 kT/q
```
